# Why a low carrier-separation yield can reveal inelastic trap-assisted leakage

**Q.** I measure gate leakage on a p-channel transistor with a negative gate, and I record the source/drain current separately from the substrate current. What does the ratio of source/drain current to gate current count?

**A.** Electrons tunnel from the gate into the n-type silicon and arrive with kinetic energy. Some of them create an electron-hole pair by impact ionisation. The substrate contact collects the electrons; the p-type source and drain collect the holes through the inversion layer. I assume that every created hole is collected.

Let $J$ be the electron current from the gate, $\gamma$ the mean number of pairs per arriving electron, and $hJ$ a possible current of channel holes tunnelling into the gate. Count conventional current as positive when it flows into the device:

$$I_G=-J(1+h),\qquad I_{SD}=J(h-\gamma),\qquad I_B=J(1+\gamma).$$

Electrons entering at the gate and holes leaving there both make $I_G$ negative. Created holes leave through source and drain, which gives $-\gamma J$, while tunnelling holes are supplied there, which gives $+hJ$. The three currents add to zero, as they must. The measured ratio is

$$\frac{I_{SD}}{I_G}=\frac{\gamma-h}{1+h}.$$

It equals the quantum yield $\gamma$ when $h$ is negligible compared with $\gamma$.

**Q.** How much energy does an electron have for making a pair?

**A.** Take source, drain and substrate grounded, so that they share one Fermi level $E_F$. The gate Fermi level is then $E_F+|V_G|$, in units where the electron charge is one. Well into strong inversion, above roughly $3\times10^{12}$ holes per cm$^2$ in a classical estimate, there is a plane near the surface where the valence-band edge crosses $E_F$. The conduction-band edge at that plane is $E_F+E_g$, with $E_g$ the silicon gap. An electron that starts at the gate Fermi level and loses nothing on the way therefore has, above that edge,

$$E_0=(E_F+|V_G|)-(E_F+E_g)=|V_G|-E_g.$$

If it leaves an energy $L$ in the dielectric, it has $E=E_0-L$. At fixed gate voltage, the energy missing in silicon is the energy left behind in the dielectric. The oxide thickness does not enter $E_0$ as long as the channel stays in strong inversion.

**Q.** Surely an electron that falls into a deep trap loses the trap depth?

**A.** No. The depth is measured from the dielectric's conduction band, and the tunnelling electron was never in that band. Consider a rigid trap, meaning a fixed potential well. The Hamiltonian does not depend on time and contains no other degree of freedom that could take up energy, so the electron leaves with the total energy it brought. The well can raise the transmission greatly, but the path is elastic and $L=0$.

Energy is lost when the atoms around the trap respond to the electron. The simplest model has one vibration of frequency $\omega$, coupled linearly to the trap occupation. I use atomic units, $\hbar=1$. With the trap empty, the lattice Hamiltonian is $\omega b^\dagger b$, without the zero-point term, which cancels from all differences. With the trap occupied,

$$H_1=\varepsilon+\omega b^\dagger b+g(b+b^\dagger).$$

Put $S=(g/\omega)^2$, take $g>0$, and define $c=b+\sqrt S$. Then $\omega c^\dagger c=\omega b^\dagger b+g(b+b^\dagger)+S\omega$, because $\omega\sqrt S=g$. Hence

$$H_1=\varepsilon-S\omega+\omega c^\dagger c.$$

The occupied trap has a displaced oscillator, and its level is lowered by the relaxation energy $S\omega$.

**Q.** So the electron loses $S\omega$?

**A.** It loses twice that on average, if it stays long enough. To see this, follow the lattice while the trap is occupied. The equation of motion is

$$i\dot b=[b,H_1]=\omega b+g,$$

with the solution

$$b(t)=(b+\sqrt S)e^{-i\omega t}-\sqrt S=b\,e^{-i\omega t}+\sqrt S\,(e^{-i\omega t}-1).$$

Start with the vibration in its ground state, so that $b$ acting on the state gives zero. The number of quanta after a time $t$ is

$$n(t)=\langle b^\dagger(t)b(t)\rangle=S\,|e^{-i\omega t}-1|^2=2S(1-\cos\omega t).$$

In a thermal initial state the cross terms vanish, because $\langle b\rangle=0$, and the mean gain is the same.

The dwell time must now be averaged. Let the occupied trap decay at rate $\Gamma$, with couplings to gate and silicon that do not depend on energy. For an electron incident at energy $E$, the amplitude to leave $n$ quanta behind is proportional to

$$G_n(E)=\langle n|\frac{1}{E-H_1+i\Gamma/2}|0\rangle=-i\int_0^\infty dt\,e^{iEt-\Gamma t/2}\langle n|e^{-iH_1t}|0\rangle.$$

Suppose the trap levels are spread evenly over a range wide compared with the energies exchanged and with $\Gamma$. Since only $E-\varepsilon$ matters, averaging over $\varepsilon$ is the same as integrating over $E$. Parseval's theorem gives

$$\int dE\,|G_n|^2=2\pi\int_0^\infty dt\,e^{-\Gamma t}\,|\langle n|e^{-iH_1t}|0\rangle|^2.$$

Summed over $n$, the right side is $2\pi/\Gamma$. Dividing by this sum shows that dwell times carry the normalised weight $\Gamma e^{-\Gamma t}$. With $\Gamma\int_0^\infty e^{-\Gamma t}\cos\omega t\,dt=\Gamma^2/(\Gamma^2+\omega^2)$,

$$\langle L\rangle=\omega\,\Gamma\int_0^\infty e^{-\Gamma t}\,2S(1-\cos\omega t)\,dt=2S\omega\,\frac{\omega^2}{\omega^2+\Gamma^2}.$$

I tested this by integrating the scattering probabilities numerically for $S=1.5$. At $\Gamma/\omega=0.2$, 1 and 5 the mean number of quanta was 2.885, 1.500 and 0.115, in agreement with the formula.

**Q.** What do the two limits mean?

**A.** For $\Gamma\gg\omega$ the electron has gone before the atoms move. The loss falls as $2S\omega(\omega/\Gamma)^2$, and even a strongly coupled trap is nearly elastic if $\Gamma$ is also much larger than $g=\omega\sqrt S$. For $\Gamma\ll\omega$ the loss is $2S\omega$. One share $S\omega$ belongs to capture, when the atoms find themselves away from their new equilibrium. The other belongs to emission, when they are again in the wrong place for the empty trap.

The even spread of trap levels matters. For one sharp level with $\Gamma\ll\omega$, let the incident energy lie $k$ quanta above the relaxed level, $E=\varepsilon-S\omega+k\omega$. The occupied oscillator is then in its $k$-th displaced state. Since $b=c-\sqrt S$ and $\langle c\rangle=0$ in that state, $\langle b^\dagger b\rangle=k+S$, and the mean loss is $(k+S)\omega$. A single trap level thus has a loss that depends on its position relative to the gate Fermi level.

**Q.** A real vibration is damped. Does that change the answer?

**A.** For a long dwell it leaves the mean at $2S\omega$ but fixes the distribution, which the yield is sensitive to. Suppose the vibration relaxes fully during the dwell and starts cold. At capture, the empty-trap ground state obeys $b|0\rangle=0$, so $c|0\rangle=\sqrt S|0\rangle$. Expand it in displaced states with coefficients $a_k$. Since $c$ lowers state $k+1$ to state $k$ with factor $\sqrt{k+1}$,

$$\sqrt{k+1}\,a_{k+1}=\sqrt S\,a_k\quad\Rightarrow\quad |a_k|^2=e^{-S}\frac{S^k}{k!},$$

where normalisation fixes the prefactor. With evenly spread levels these are the probabilities that capture releases $k$ quanta. Emission starts from the displaced ground state, for which $b$ has the eigenvalue $-\sqrt S$. The sign drops out of the squares, so emission follows the same Poisson law. Relaxation makes the two steps independent, and the total number $N$ has probability

$$P_N=e^{-2S}\sum_{k=0}^N\frac{S^k}{k!}\frac{S^{N-k}}{(N-k)!}=e^{-2S}\frac{(2S)^N}{N!},$$

by the binomial theorem. The mean loss is $2S\omega$ and its standard deviation is $\omega\sqrt{2S}$.

**Q.** Now the silicon side. Why should a modest loss change the yield so much?

**A.** A hot electron can create a pair or cool by emitting phonons. Take a pair-creation rate $W(E)=A(E-E_{th})^a$ above a threshold $E_{th}$, and a constant cooling rate $R$, so that $dE=-R\,dt$. The probability $P$ that no pair has yet been created obeys $dP=-WP\,dt$, hence $d\ln P=(W/R)\,dE$ along the falling energy. Integrating from the arrival energy $E$ down to threshold gives

$$\ln P=-\frac1R\int_{E_{th}}^{E}A(E'-E_{th})^a\,dE',$$

and, with $p=a+1$, $u=E-E_{th}$ and $C=A/(pR)$,

$$\gamma(E)=1-P=1-e^{-Cu^p}.$$

This counts at most one pair per electron. When $Cu^p\ll1$, $\gamma\approx Cu^p$. The yield is then a high power of the energy above threshold, and a small fractional reduction of $u$ is multiplied by about $p$ in the yield.

**Q.** Can you put numbers to a high-k stack?

**A.** Take 4.0 nm of lanthanum oxide on 2.0 nm of SiO$_2$ on silicon, at 300 K and $V_G=-3.5$ V. The material parameters are rough typical values: permittivities 25 and 3.9, conduction-band offsets to silicon 2.3 and 3.1 eV, and a gate work function of 4.2 eV. The trap lies 3.3 nm from the gate, with $\omega=0.05$ eV and $S=6$, chosen as round values. For silicon I use $E_g=1.12$ eV, $E_{th}=1.1$ eV, $a=4.6$, $A=10^{11}$ s$^{-1}$eV$^{-a}$ and $R=3\times10^{12}$ eV/s.

Without loss, $E_0=3.5-1.12=2.38$ eV and $u=1.28$ eV. The prefactor is $C=10^{11}/(5.6\times3\times10^{12})=5.95\times10^{-3}$ in matching powers of eV. Thus $Cu^p=5.95\times10^{-3}\times1.28^{5.6}=0.0237$ and the elastic yield is 0.023.

I estimate the escape rate as an attempt rate of $10^{14}$ s$^{-1}$ times $e^{-25.1}$. The exponent is $2\int\sqrt{2m\phi}\,dx$ from the trap to the silicon, with $\phi$ the barrier height above the electron's energy after the mean loss, and effective masses of 0.25 and 0.40 electron masses in the two oxides. The dwell time is then $8\times10^{-4}$ s, against a vibration period of $8\times10^{-14}$ s. The long-dwell limit applies, and I assume that the vibration relaxes within those $10^{10}$ periods. The mean loss is $2\times6\times0.05=0.60$ eV, with a standard deviation of 0.17 eV. At the mean arrival energy, 1.78 eV, the yield would be $6.9\times10^{-4}$. Averaged over the Poisson distribution it is $1.3\times10^{-3}$, lower than the elastic yield by a factor of 18.

**Q.** Why is the average nearly twice the yield at the average energy?

**A.** The yield curve bends upwards, so electrons with small losses contribute more than those with large losses take away. Differentiating twice,

$$\gamma''=Cp\,u^{p-2}e^{-Cu^p}\left[(p-1)-pCu^p\right],$$

which is positive for $Cu^p<(p-1)/p=0.82$. The example stays far below that bound. To second order in the spread $\sigma$, with $\gamma\approx Cu^p$, the average exceeds the value at the mean by the factor

$$1+\frac{p(p-1)}2\frac{\sigma^2}{u^2}=1+12.9\left(\frac{0.173}{0.68}\right)^2\approx1.84,$$

close to the full ratio of 1.88.

**Q.** Then how do I turn a measured yield into a loss?

**A.** Find the energy at which an elastic electron would have the same yield:

$$L_{\rm read}=E_0-E_{th}-\left[\frac{-\ln(1-\bar\gamma)}{C}\right]^{1/p}.$$

Here this gives $1.28-0.76=0.52$ eV, less than the true mean of 0.60 eV. The sign follows from convexity: $\bar\gamma\ge\gamma(E_0-\langle L\rangle)$ and $\gamma$ rises with energy, so $L_{\rm read}\le\langle L\rangle$. Halving the reading gives a relaxation energy of 0.26 eV instead of 0.30 eV.

An elastic component lowers the reading further. If 5% of the electrons cross elastically, the yield is $0.05\times0.0234+0.95\times0.00129=0.0024$ and the loss read from it is 0.43 eV. If stress has added leakage to an unchanged original current, use the ratio of the current increments, $\Delta I_{SD}/\Delta I_G$, which belongs to the added component.

**Q.** I do not know $C$ or $R$ that well. Is the reading worth anything?

**A.** In experiment the elastic curve can be measured as a function of $V_G$ on a device thin enough for direct tunnelling to dominate, with a similar silicon side. Since $E_0=|V_G|-E_g$, the horizontal shift between the curves at equal yield is $L_{\rm read}$. It depends on the gate voltage of the leaky device: for the trap in the example it grows from 0.44 eV at $-3.0$ V to 0.55 eV at $-4.0$ V, while the mean loss is 0.60 eV throughout. At small yield $C$ multiplies both $\bar\gamma$ and the elastic curve and cancels from the shift. Doubling the cooling rate in the example leaves the reading at 0.52 eV.

A common energy offset largely cancels too. With a substrate doping of $10^{16}$ cm$^{-3}$, the depletion field gives the electrons roughly 0.18 eV while they cool. If they had all of it on arrival, the elastic yield would rise to 0.048 and the inelastic one to 0.0038, yet the shift would be 0.53 eV, a change of about 0.01 eV. This estimate leaves out the tail of the inversion layer beyond the plane where the valence-band edge crosses $E_F$. A classical Poisson solution that includes it gives 0.13 eV within the first 10 nm, about one free path, and 0.27 eV over the cooling distance of 38 nm. With all of that on arrival the yields would be 0.066 and 0.0063 and the shift 0.54 eV. The gain is in fact gradual, so the yields rise less than these last values. The absolute yields are therefore much less certain than the loss.

**Q.** What else could lower my ratio without any inelastic trap?

**A.** Hole tunnelling can. The example sets $h=0$, which is an assumption: the hole current depends very strongly on the valence-band barrier between silicon and the lanthanum oxide. In a rough tunnelling estimate with hole masses of 0.25 in the lanthanum oxide and 0.40 in SiO$_2$, a valence-band offset of 4.8 eV to SiO$_2$ and an electron current of $10^{-4}$ A/cm$^2$, lowering this barrier from 2.6 to 2.3 eV raises the hole current about a thousandfold, from $h\approx2\times10^{-4}$ to $h\approx0.2$. The level depends strongly on the poorly known masses: with 0.30 in SiO$_2$, $h$ is already $6\times10^{-3}$ at 2.6 eV, and with 0.58 it is only $10^{-3}$ at 2.3 eV. The example therefore applies only to a stack with a high enough barrier. Setting $(\gamma_{el}-h)/(1+h)=\bar\gamma$ and solving,

$$h=\frac{\gamma_{el}-\bar\gamma}{1+\bar\gamma}=\frac{0.0234-0.0013}{1.0013}=0.022.$$

A hole current of 2% of the electron current would imitate the whole drop. One check is to lower the gate voltage. In this model pair creation stops at $|V_G|=E_g+E_{th}=2.22$ V, so a source/drain current below that voltage, with the sign of holes entering the device, reveals a current that is not due to pairs. Finding none there does not exclude holes at 3.5 V, because the hole current can rise much faster with voltage than the electron current. Its size must be established at the voltage of the measurement.

A lower starting energy also lowers the yield. With a silicon gate, valence electrons start at least a gap below the conduction electrons. With a metal gate the effect is smaller: tunnelling favours electrons near the Fermi level, but those captured by the trap start within an energy width of about 0.18 eV, against 0.08 eV for direct tunnelling through the same stack. For exponential distributions these widths are the mean depths below the Fermi level, so the mean starting energy is about 0.1 eV lower than in the reference. Because the yield curve is convex, the apparent loss is smaller. For a sharp Fermi edge it is about 0.06 eV for electrons that lose nothing at the trap, and it adds about 0.04 eV to the reading of 0.52 eV.

Finally, electrons may enter the dielectric's conduction band and lose energy there. In the example the elastic path stays at least 0.72 eV below that band, so this explanation does not apply within the assumed band diagram.

Electrons that tunnel from the gate straight into the source and drain, where these lie under the gate edge, change $I_{SD}$ with the same sign as hole tunnelling and must be excluded with it. Hole collection must also be as complete as in the elastic reference: for electrons that lose nothing, collecting only half of the created holes would imitate a loss of 0.15 eV here. With that secured and both of these currents excluded, a reduced yield indicates a lower arrival energy. It points to inelastic trap-assisted leakage once the other two causes are excluded as well.

**Q.** How far would a real lanthanum oxide stack depart from your model?

**A.** The SiO$_2$ field is 9.6 MV/cm, or about 8 MV/cm when the quantised hole level at the surface is allowed for. Both are high, not far below a rough breakdown strength of 10 MV/cm, so this is a stress condition in which new traps may form during the measurement. Real lanthanum oxide also tends to react with SiO$_2$ to form a silicate, which blurs the sharp interface and changes the permittivity and offsets assumed here.

The assumption of energy-independent escape fails noticeably. An electron that emits fewer quanta leaves at higher energy and meets a lower barrier. If the escape probability falls as $e^{-\beta m\omega}$ with the number $m$ of quanta released, the Poisson weights become proportional to $(Se^{-\beta\omega})^m/m!$. This is again a Poisson law, with mean $Se^{-\beta\omega}$. The slope of the tunnelling exponent with energy gives $\beta=5.52$ eV$^{-1}$, hence a mean of $6e^{-0.276}=4.6$ quanta at emission. The mean loss drops from 0.60 to 0.53 eV, and the loss read from the yield to 0.46 eV. These values hold when capture limits the current. When capture is as fast as escape or faster, the traps fill, the current favours the higher levels, and the loss at capture shrinks too. A rate equation over the spread of levels gives a mean loss of 0.51 eV for the nearly equal rates of the example, and 0.38 eV if the coupling to the gate is a thousand times stronger. Thermal vibrations at 300 K, taken separately, keep the mean at 0.60 eV but broaden the distribution, and the reading becomes 0.49 eV. With both effects together the mean loss is 0.50 eV and the reading 0.41 eV, so half the reading would clearly underestimate the relaxation energy of 0.30 eV.

These corrections lower the reading, while the deeper starting energies raise it, so the loss in this example is uncertain by at least about 0.1 eV, even with the assumed material parameters taken as exact. The remaining sizes are in the numerical output.

**Q.** And if the electron hops through several traps?

**A.** Each trap is occupied and emptied once. With evenly spread levels, full relaxation, cold vibrations and energy-independent transfer, each contributes a mean loss of $2S\omega$. Two traps like the one above would take 1.2 eV and leave a mean arrival energy of 1.18 eV, only 0.08 eV above threshold. Most of the remaining yield would then come from the electrons with unusually small losses, or from any elastic component. The yield alone cannot tell one trap with a large relaxation energy from two with smaller ones, because it senses the total energy lost. Separating them needs another measurement, such as the dependence of the leakage on thickness or temperature.

## Calculated quantities

```
Gate voltage -3.5 V; T 300 K; Si gap 1.12 eV
La2O3 4.0 nm, k 25.0; SiO2 2.0 nm, k 3.9
Offsets La2O3, SiO2: 2.3, 3.1 eV
Gate work function 4.2, Si affinity 4.05 eV
Masses La2O3, SiO2, hole: 0.25, 0.4, 0.3 m_e
Trap 3.3 nm from gate; quantum 0.05 eV; S 6.0
Pair rate A 1.0e+11 /s/eV^a, a 4.6, threshold 1.1 eV
Si phonon rate 5.0e+13 /s, quantum 0.06 eV
Si cooling rate R 3.00e+12 eV/s; hot speed 5.0e+05 m/s
Doping 1e+16, n_i 1e+10 cm^-3
Attempt rate 1e+14 /s; traps 1e+12 cm^-2
S=1.5, G/w=0.2: mean quanta 2.8846, formula 2.8846
S=1.5, G/w=1.0: mean quanta 1.5000, formula 1.5000
S=1.5, G/w=5.0: mean quanta 0.1154, formula 0.1154
S=1.5, sharp level 3 quanta down: mean quanta 4.5000
Relaxation energy S*w 0.300 eV
Mean loss 0.600 eV; spread 0.173 eV
Arrival energy elastic 2.380, mean inelastic 1.780 eV
Yield elastic 2.344e-02
Yield at mean inelastic energy 6.864e-04
Yield averaged over losses 1.291e-03; ratio el/inel 18.1
Loss read from yield curve 0.519 eV
5% elastic admixture: yield 2.399e-03, read loss 0.430 eV
Hole/electron current that mimics the drop 0.0221
Dielectric drop 2.530 V
Fields La2O3 1.50, SiO2 9.64 MV/cm
Smallest barrier on path 0.720 eV
Exponents direct, in, out: 46.6, 25.1, 25.1
Dwell time 8.02e-04 s; vibration period 8.27e-14 s
Trap current estimate 1.0e-04 A/cm^2
Start-energy widths trap, direct: 0.175, 0.082 eV
Thermal vibrations: yield 1.552e-03, read loss 0.493 eV
Escape slope 5.52 /eV: mean loss 0.527 eV
Escape slope: yield 1.978e-03, read loss 0.458 eV
Surface hole level 0.347 eV, regained in 2.2 nm
SiO2 field with surface level 8.32 MV/cm
Si hot-electron free path 10.0 nm
Depletion width 304 nm, field 0.047 MV/cm
Cooling distance 38 nm, field gain 0.177 eV
With field gain: yields 4.785e-02, 3.849e-03
Read loss with field gain 0.532 eV
Read loss with doubled cooling 0.519 eV
Finite Si phonon steps: elastic yield 2.653e-02
Second ionisation chance, upper size 2.1e-07
```
